# Which $T_c$? Switchable optical activity in a doped ferroelectric

**Student:** The result says that optical rotation along the axis of a ferroelectric reverses with the spontaneous polarisation $P_s$ and grows as $(T_c-T)^{1/2}$. My crystal is $\mathrm{Pb_5Ge_3O_{11}}$ doped with Si or Cr. If the dopant is unevenly spread, which $T_c$ goes into the formula?

**Lecturer:** You have found the assumption: one $T_c$ across the whole light beam. Let us take a model crystal for your case. Its parent point group is $\bar 6$, its polar group is 3, and its transition is continuous. These are premises of the model, as are the parameters I shall call assumed.

**Student:** First show me why the rotation should reverse at all.

**Lecturer:** Expand the gyration tensor in the polarisation:

$$g_{ij}=\gamma_{ijk}P_k+\beta_{ijkl}P_kP_l .$$

Both coefficients are axial tensors, of rank 3 and rank 4. Let 3 be the optic axis, along which light and polarisation both point. The group $\bar 6$ contains a mirror perpendicular to that axis. The mirror changes $g_{33}$ into $-g_{33}$ and $P_3$ into $-P_3$, so $g_{33}$ must be odd in $P_3$. Hence $\gamma_{333}$ is allowed, while $\beta_{3333}$ and any $g_{33}$ of the parent phase vanish. To leading order $g_{33}=\gamma P$, with $\gamma=\gamma_{333}$ and $P=P_3$.

**Student:** And if the parent had a twofold axis perpendicular to 3 instead of that mirror?

**Lecturer:** That axis keeps $g_{33}$ and reverses $P_3$. Then $g_{33}$ is even in $P_3$, switching leaves the rotation unchanged, and the leading change on cooling is proportional to $P_s^2$. The square-root law needs $\gamma_{333}$.

**Student:** Fine. How does $g_{33}$ become an angle?

**Lecturer:** Let the left and right circular waves have $n_L^2=n^2+g_{33}$ and $n_R^2=n^2-g_{33}$. For small $g_{33}$, $n_L-n_R=g_{33}/n$. With $\lambda$ the vacuum wavelength, the rotation per length is

$$\rho=\frac{\pi(n_L-n_R)}{\lambda}=\frac{\pi g_{33}}{\lambda n},$$

counted positive when clockwise for an observer facing the source.

## Where the assumption enters

**Student:** So far there is no $T_c$ in sight.

**Lecturer:** It comes in with the free energy density,

$$f=\tfrac12 a(T-T_c)P^2+\tfrac14 bP^4-EP,\qquad a,b>0 .$$

Setting $\partial f/\partial P=0$ at $E=0$ gives $P_s^2=a(T_c-T)/b$ below $T_c$. Above $T_c$ the small-field response is $\varepsilon_0\chi=\partial P/\partial E=1/[a(T-T_c)]$. Therefore

$$\rho=A\,(T_c-T)^{1/2},\quad A=\frac{\pi\gamma}{\lambda n}\sqrt{\frac ab};\qquad \frac{\partial\rho}{\partial E}=\frac{\pi\gamma\varepsilon_0\chi}{\lambda n}=\frac{B}{T-T_c},\quad B=\frac{\pi\gamma}{\lambda na}.$$

The second law is the Curie-Weiss form of the field-induced rotation. In both laws $T_c$ is a single number.

**Student:** Then let it vary. Won't a polarisation that differs from place to place create bound charge and fields of its own?

**Lecturer:** Not if the dopant content varies sideways, along $x$, and is constant along the polar axis. Then $P_3$ depends on $x$ alone, so $\nabla\cdot\mathbf P=0$ inside the plate. Transparent electrodes on the two faces carry the compensating charge. When they are joined, $E=0$ in every column; under a voltage $V$, $E=V/L$ in every column of a plate of thickness $L$.

I add these premises. Each column obeys its own Landau equation, without gradient energy or elastic coupling to its neighbours, and acts on light as a uniform plate. The crystal is poled to one sign of $P$. The dopant changes $T_c$ and leaves $a$, $b$, $\gamma$, $n$ and the transmission the same.

## What the polarimeter averages

**Student:** A polarimeter does not average angles. It finds the analyser setting with the least light.

**Lecturer:** Then let us find that setting. A column turns the polarisation by $\phi=\rho L$. Measure the analyser's blocking direction by the angle $\theta$ of the linear polarisation it would extinguish. A detector that collects the whole beam adds powers, so the signal is proportional to $\langle\sin^2(\phi-\theta)\rangle$. At the minimum $\langle\sin 2(\phi-\theta)\rangle=0$. Write $\delta=\phi-\langle\phi\rangle$; then

$$\tan 2(\theta-\langle\phi\rangle)=\frac{\langle\sin2\delta\rangle}{\langle\cos2\delta\rangle},\qquad \theta=\langle\phi\rangle-\tfrac23\langle\delta^3\rangle+\dots$$

The first-order term vanishes because $\langle\delta\rangle=0$, and no second-order term appears. Through second order in the spread, the instrument reads the mean angle.

**Student:** Then shouldn't the columns with high $T_c$ and those with low $T_c$ cancel? The rotation is linear in $P$.

**Lecturer:** It is linear in $P$, but $P$ is a concave function of the local $T_c$. Call the mean transition temperature $T_m$, the local one $T_m+u$, and let $\tau=T_m-T>0$. For a narrow distribution with $\langle u\rangle=0$ and variance $\sigma^2$,

$$\langle\sqrt{\tau+u}\rangle=\sqrt\tau\left\langle1+\frac{u}{2\tau}-\frac{u^2}{8\tau^2}+\dots\right\rangle=\sqrt\tau\left(1-\frac{\sigma^2}{8\tau^2}+\dots\right).$$

The linear term cancels, as you expected. The quadratic term stays and lowers the rotation.

**Student:** What about the Curie-Weiss side?

**Lecturer:** There the function is convex. With $t=T-T_m>0$,

$$\left\langle\frac1{t-u}\right\rangle=\frac1t\left(1+\frac{\sigma^2}{t^2}+\dots\right).$$

At equal distance from $T_m$ the relative correction is eight times as large and has the opposite sign.

**Student:** I don't trust a series near a transition. Can you sum it?

**Lecturer:** For a definite profile, yes. Let the dopant fraction $c$ vary linearly across a slit-shaped beam of uniform intensity, and let $T_c$ be linear in $c$. Then $u$ is spread evenly between $-w$ and $w$, where

$$w=\tfrac12\left|\frac{dT_c}{dc}\right|\Delta c,\qquad \sigma^2=\frac{w^2}{3},$$

and $\Delta c$ is the difference in $c$ between the two edges of the beam. Direct integration gives, for $\tau>w$ and $t>w$,

$$\bar\rho=A\,\frac{(\tau+w)^{3/2}-(\tau-w)^{3/2}}{3w}=A\sqrt\tau\left(1-\frac{w^2}{24\tau^2}+\dots\right),$$

$$\overline{\frac{\partial\rho}{\partial E}}=\frac{B}{2w}\ln\frac{t+w}{t-w}=\frac Bt\left(1+\frac{w^2}{3t^2}+\dots\right).$$

## How large it is

**Student:** Now numbers. And is it Si or Cr?

**Lecturer:** In this model the dopant's identity enters through the slope $dT_c/dc$. Take an assumed slope of magnitude 6 K per percent of dopant and an assumed difference of 0.2 percentage points across the beam. Then $w=$ 0.600 K. A uniform dopant content would move $T_m$ and leave both laws intact; the spread is what changes them.

Relative corrections, in percent, at equal distances below and above $T_m$:

| $\tau$ or $t$ (K) | rotation, first correction | rotation, integrated | field coefficient, first correction | field coefficient, integrated |
|---|---|---|---|---|
| 1 | −1.50 | −1.62 | 12.0 | 15.5 |
| 2 | −0.375 | −0.382 | 3.00 | 3.17 |
| 4 | −0.0938 | −0.0941 | 0.750 | 0.760 |

**Student:** Percentages hide things. What would the dial show?

**Lecturer:** Take a plate of 1 mm at a wavelength of 633 nm. The assumed parameters are $n=$ 2.1, $\gamma=$ 0.001 m²/C, $a=$ 1.1 × 10⁷ V m/(C K) and $b=$ 7 × 10¹¹ V m⁵/C³. At $\tau=$ 1 K a single $T_c$ would give 0.537 degrees. The spread changes that by −0.00869 degrees.

At the same distance above $T_m$, the rotation per volt does not depend on thickness, because $EL=V$. It is 0.0123 degrees per volt with a single $T_c$ and 0.0142 degrees per volt with the spread, both in the limit of small voltage.

**Student:** The first shift is less than a hundredth of a degree. I could ignore it.

**Lecturer:** For the angle at that one temperature, perhaps; for a fitted $T_c$, look again. From the expansions,

$$\bar\rho^{\,2}\propto\tau-\frac{w^2}{12\tau},\qquad \left(\overline{\frac{\partial\rho}{\partial E}}\right)^{-1}\propto t-\frac{w^2}{3t}.$$

Draw the tangent to each curve and extend it to zero. To second order in $w$, the tangent at $\tau$ gives an apparent transition at $T_m-w^2/(6\tau)$. The tangent at $t$ gives one at $T_m+2w^2/(3t)$.

**Student:** So the two sides disagree about $T_c$, although the mean $T_c$ is the same?

**Lecturer:** Yes. For tangents drawn at equal distances $\tau=t$ the gap is $5w^2/(6\tau)$. At 2 K it is 0.150 K. A reader who held on to a single $T_c$ would have to explain a gap that comes from the dopant profile.

## Inside the smeared region

**Student:** What happens when $\tau$ drops below $w$? Your logarithm and your second square root both give up.

**Lecturer:** The rotation can still be integrated. For $-w<\tau<w$, the columns with $u>-\tau$ are polar and the rest contribute no rotation at $E=0$. The mean is

$$\bar\rho=\frac{A}{2w}\int_{-\tau}^{w}\sqrt{\tau+u}\,du=\frac{A\,(\tau+w)^{3/2}}{3w}.$$

At $T=T_m$, where a single $T_c$ would give zero, the plate still turns the light by 0.139 degrees. The rotation vanishes at $T_m+w$, the highest local transition temperature. Measured from there, its exponent is $3/2$ instead of $1/2$.

**Student:** And the field coefficient in that region?

**Lecturer:** Some column then sits at its own $T_c$, where $\varepsilon_0\chi$ diverges. The average of the small-field coefficient diverges too, since the integral of $1/|t-u|$ across $u=t$ is logarithmically infinite. There one must keep the term $bP^3$ and work at a finite field.

**Student:** Then what is left of the original statement?

**Lecturer:** The reversal. Switching every column changes the sign of every $\phi$, and so of the reading, whatever the distribution of $T_c$. The square-root and Curie-Weiss laws need more: a spread small compared with the distance from $T_m$. Their first corrections are $-\sigma^2/(8\tau^2)$ and $+\sigma^2/t^2$.